\section*{Margin comments on the anisotropic isoperimetric inequality: the energy of the contact line}

\paragraph{At ``let $K$ be a crystal on a substrate''.}
The substrate fills $z<0$. The crystal $K$ is a convex body in $z\ge 0$ with volume $|K|$, outward unit normal $\mathbf n$ and contact face $B$ in the plane $z=0$. Its free surface costs $\gamma(\mathbf n)>0$ per area, with $\gamma$ continuous. Contact replaces bare substrate by crystal--substrate interface and costs the difference $\sigma$ of these two energies per area, which may be negative. The energy is
\begin{equation}
E(K)=\int_{\partial K\setminus B}\gamma(\mathbf n)\,dA+\sigma|B| .
\label{energy}
\end{equation}
Here the assumption enters: every contribution belongs to an element of area. The perimeter of $B$ costs nothing by itself. The comments below first follow the proof under this assumption, then give the perimeter an energy.

\paragraph{At ``let $W$ be the Wulff body''.}
On a substrate, $W$ is the truncated body
\begin{equation}
W=\{\mathbf x:\ \mathbf x\cdot\mathbf n\le\gamma(\mathbf n)\ \text{for all unit }\mathbf n,\ \ -z\le\sigma\}.
\end{equation}
The plane $z=-\sigma$ is taken to cut the interior of the untruncated body. Let $h(\mathbf n)=\max_{\mathbf x\in W}\mathbf x\cdot\mathbf n$. The definition gives $h(\mathbf n)\le\gamma(\mathbf n)$ and $h(-\mathbf e_z)=\sigma$, hence
\begin{equation}
E(K)\ \ge\ \int_{\partial K}h(\mathbf n)\,dA .
\label{support}
\end{equation}
For $K=\lambda W$ resting on its truncated face this is an equality. At a boundary point of $W$ with a single normal, some defining constraint is active, and its direction must be that normal. So $h=\gamma$ there, or the point lies on the base, where $h=\sigma$.

\paragraph{At ``the derivative of $|K+tW|$ is the surface energy''.}
For $\sigma<0$ the origin lies outside $W$. This does no harm: shifting $W$ by $\mathbf c$ adds $\mathbf c\cdot\int\mathbf n\,dA=0$ to the integral in \eqref{support}, so the origin may be moved inside. For a polytope $K$, adding $tW$ then moves each facet outward by $t\,h(\mathbf n)$, and the regions at edges and corners contribute at order $t^2$. Approximation by polytopes extends the result to convex $K$:
\begin{equation}
\left.\frac{d}{dt}|K+tW|\right|_{t=0^+}=\int_{\partial K}h(\mathbf n)\,dA .
\label{derivative}
\end{equation}
The derivative is thus a lower bound on $E(K)$, and equals it when \eqref{support} is an equality.

\paragraph{At ``Brunn--Minkowski gives the bound''.}
The theorem states $|K+tW|^{1/3}\ge|K|^{1/3}+t|W|^{1/3}$. Both sides agree at $t=0$, so their slopes there obey the same inequality. With \eqref{derivative} and \eqref{support},
\begin{equation}
E(K)\ \ge\ 3\,|W|^{1/3}|K|^{2/3}.
\label{bound}
\end{equation}

\paragraph{At ``with equality only for homothetic bodies''.}
Equal slopes at one point must be turned into equality in the theorem itself. The function $f(t)=|K+tW|^{1/3}$ is concave, again by Brunn--Minkowski, so it lies below its tangent at $t=0$. It also lies above the line $|K|^{1/3}+t|W|^{1/3}$. If the slopes agree, tangent and line coincide and $f$ equals both. The equality case of the theorem then makes $K$ a scaled and shifted copy of $W$.

\paragraph{At the silent step: no energy on the contact line.}
Let the perimeter $L(B)$ now cost $\tau>0$ per length, equal in all directions, while the other edges of the crystal still cost nothing. The term $\tau L$ scales as length, so it has no place in the area integral \eqref{derivative}. Write $E_0$ for the right side of \eqref{bound} at volume $V$, and $B_0$ for the base of the truncated Wulff body of that volume. Since $L\ge0$, and since that body is itself a competitor,
\begin{equation}
E_0\ \le\ \inf_{|K|=V}\,(E+\tau L)\ \le\ E_0+\tau L(B_0).
\end{equation}
To find the correction between these limits, take the model $\gamma(\mathbf n)=\gamma_0(|n_x|+|n_y|+|n_z|)$ with $-\gamma_0<\sigma<\gamma_0$. Its untruncated Wulff body is a cube of edge $2\gamma_0$. Truncation leaves a box of height $s=\gamma_0+\sigma$, so $|W|=4\gamma_0^2s$. Let the competitors be boxes with square base of side $a$ and height $b=V/a^2$:
\begin{equation}
E+\tau L=s\,a^2+\frac{4\gamma_0V}{a}+4\tau a .
\label{box}
\end{equation}
At $\tau=0$ the minimum lies at $a_0^3=2\gamma_0V/s$ and has the value $E_0=3s a_0^2$, which is the bound \eqref{bound}. The second derivative there is $6s$. The line term therefore shifts the side by $-2\tau/(3s)$ to first order, and
\begin{equation}
\min(E+\tau L)=E_0+4\tau a_0-\frac{4\tau^2}{3s}+O(\tau^3).
\label{fixed}
\end{equation}
The first correction is the line energy of the unperturbed base. The change of shape enters at second order, because $a_0$ is a stationary point. Relative to $E_0$ the first correction is $4\tau/(3sa_0)$, which falls as the inverse of the size.

\paragraph{At ``insert the minimum into the nucleation barrier''.}
Let the new phase gain a free energy $g$ per volume. For a box,
\begin{equation}
G(a,b)=-g\,a^2b+s\,a^2+4\gamma_0ab+4\tau a .
\end{equation}
The condition $\partial G/\partial b=0$ gives $a^*=4\gamma_0/g$, without $\tau$. The condition $\partial G/\partial a=0$ then gives $b^*=2s/g+\tau/\gamma_0$. The determinant of second derivatives is $-16\gamma_0^2$, so the point is a saddle. Its height is
\begin{equation}
G^*=\frac{16\gamma_0^2s}{g^2}+\frac{16\gamma_0\tau}{g},
\qquad
\frac{\Delta G^*}{G_0^*}=\frac{\tau g}{\gamma_0 s},
\label{barrier}
\end{equation}
where $G_0^*$ is the first term and $\Delta G^*$ the second. Within this family of boxes the barrier has no term of higher order in $\tau$. The critical nucleus keeps its base and grows taller by $\tau/\gamma_0$.

\paragraph{At ``the correction is small'': a nucleus on a gate oxide.}
Consider a model crystalline nucleus on a gate oxide at 900 K. All its energies are assumed: $\gamma_0$ is 2 eV/nm$^2$, $\sigma$ is $-0.6$ eV/nm$^2$, $\tau$ is 0.06 eV/nm and $g$ is 4 eV/nm$^3$. The critical nucleus without line energy has a base of side 2.00 nm and a height of 0.700 nm.

\begin{center}
\begin{tabular}{lr}
Barrier without line energy, $G_0^*$ & 5.60 eV\\
Correction, $\Delta G^*$ & 0.480 eV\\
Relative correction of the barrier & 8.57 \%\\
Relative first correction of $E_0$ at the same volume & 2.86 \%\\
Increase in height & 0.0300 nm
\end{tabular}
\end{center}

The relative correction of the barrier is three times that of the surface energy, because $G_0^*=E_0/3$ at the critical size while both corrections are $4\tau a^*$. The Boltzmann factor $\exp(-G^*/k_{\mathrm B}T)$ responds to the absolute correction: the line energy divides it by 487. At fixed volume, the first correction to $E_0$ falls to 1/100 when the base has a side of 5.71 nm.

By \eqref{barrier}, at fixed $\gamma_0$ and $\tau$ the relative correction grows with the driving force $g$ and as $\sigma$ approaches $-\gamma_0$. In that limit $s$ tends to zero: the areal barrier vanishes, while the line contribution $16\gamma_0\tau/g$ remains.